\section*{Why zinc-blende (001) films relax unequally along [110] and [1-10]}

\section{One atom and its four bonds}

Take a film with the diamond structure, all atoms of one species, on a (001) substrate. An atom at the origin has neighbours at
\begin{equation}
\tfrac a4(1,1,1),\quad \tfrac a4(-1,-1,1),\quad \tfrac a4(1,-1,-1),\quad \tfrac a4(-1,1,-1),
\label{bonds}
\end{equation}
where $a$ is the lattice constant. Seen from above, its two upward bonds lie along $[110]$ and its two downward bonds along $[1\bar10]$. An atom of the other sublattice has the reversed bonds, so its upward pair lies along $[1\bar10]$. A quarter turn about $[001]$ therefore exchanges the sublattices. With one species this gives the same crystal, apart from a translation, and the two directions are equivalent.

Now put group III atoms on the first sublattice and group V atoms on the second. The quarter turn no longer restores the crystal, because it puts each species where the other was. Nothing forbids unequal relaxation along $[110]$ and $[1\bar10]$.

The mismatch stress does not register this change. The cubic elastic tensor has the constants $C_{11}$, $C_{12}$ and $C_{44}$, the same for $x$ and $y$, and each Cartesian index occurs an even number of times in every nonzero component. The turn $x\to y$, $y\to-x$ leaves it unchanged. Linear elasticity therefore gives no difference between the two directions. The dislocation cores can give one, because atomic species matter there. Surface steps and surface structure can also distinguish the directions; they are left out of the model below. So is piezoelectric coupling, which changes sign under the quarter turn: with $e_{14}\approx0.16$ C/m$^2$, a field of $10^7$ V/m along $[001]$ makes the two stresses differ by about 3 MPa, half a percent of the stress in the example. If such a field persisted, it would leave a lasting strain difference of about $0.003\,\%$ even after free glide has finished.

A quarter turn combined with $z\to-z$ does restore zinc-blende, but it moves the film to the other side of the substrate. The same film on the back face of the wafer thus has its two relaxation directions exchanged.

\section{Which atoms end the extra half-planes}

Let $\mathbf u=[110]/\sqrt2$ and $\mathbf v=[1\bar10]/\sqrt2$. Misfit lines along $\mathbf v$ relax strain along $\mathbf u$, and the reverse. Compressive strain and stress are counted positive. The lines are taken as $60^\circ$ dislocations with Burgers length $b=a/\sqrt2$, gliding in the narrow gaps between $\{111\}$ layers (the glide set).

A compressed film has the larger natural lattice spacing. When it relaxes it has fewer lattice planes per unit length than the substrate, so the extra half-planes come from below and end at the interface.

Consider lines along $[1\bar10]$ on the plane with upward normal $[111]/\sqrt3$. By (\ref{bonds}), a group III atom has one group V neighbour higher by $\sqrt3a/4$ and three lower by $a/(4\sqrt3)$. The narrow gap thus has group V below and group III above, and a half-plane from below ends on group V. The other glide plane containing this line has upward normal $[\bar1\bar11]$, also along an upward III-to-V bond, and gives the same ending.

For lines along $[110]$ the upward normals are $[1\bar11]$ and $[\bar111]$. These are upward bonds of group V atoms, so the species change places and the half-planes end on group III. Call the first array $\alpha$ and the second $\beta$. In a film under tension the half-planes come from above and both assignments are exchanged.

Different core atoms mean different barriers to glide, and in general to nucleation. Symmetry permits this difference but gives neither its size nor its sign. That the As-ended core is the faster one is an input taken from the known behaviour of undoped arsenides.

\section{The driving force is the same}

Let $e_u,e_v$ be the elastic strains along $\mathbf u,\mathbf v$. In cubic axes $e_{xx}=e_{yy}=(e_u+e_v)/2$ and $e_{xy}=(e_u-e_v)/2$. The free surface requires
\begin{equation}
C_{12}(e_u+e_v)+C_{11}e_{zz}=0 .
\end{equation}
Inserting this $e_{zz}$ into $\sigma_u=\sigma_{xx}+\sigma_{xy}$, with $\sigma_{xy}=2C_{44}e_{xy}$, gives
\begin{align}
\sigma_u&=\left(\frac{C_{11}+C_{12}}2-\frac{C_{12}^2}{C_{11}}\right)(e_u+e_v)+C_{44}(e_u-e_v)\nonumber\\
&=Ae_u+Be_v,\\
A&=\frac{C_{11}+C_{12}}2+C_{44}-\frac{C_{12}^2}{C_{11}},\qquad
B=A-2C_{44}.
\end{align}
Exchanging $u$ and $v$ gives $\sigma_v$. With rough arsenide values $C_{11},C_{12},C_{44}=120,54,60$ GPa,
\begin{equation}
A=87+60-24.3=122.7\ \text{GPa},\qquad B=2.7\ \text{GPa}.
\end{equation}
Since $B/A=0.022$, relaxing one direction hardly unloads the other. $B$ is a small difference of rough numbers: changing the constants by $\pm2\,\%$ moves $B/A$ between $-0.005$ and $0.048$, so only its smallness is secure. The fast array does not remove the force on the slow one.

For the $\alpha$ system with normal $(\sqrt2\,\mathbf u+\mathbf z)/\sqrt3$ and Burgers direction $[01\bar1]/\sqrt2=\mathbf u/2-\mathbf v/2-\mathbf z/\sqrt2$, the resolved shear stress is
\begin{equation}
\sqrt{\tfrac23}\;\sigma_u\;\tfrac12=\frac{\sigma_u}{\sqrt6}.
\end{equation}
The normal has no $\mathbf v$ component, so $\sigma_v$ drops out. Apart from sign, all $\alpha$ systems have this value, and all $\beta$ systems have $\sigma_v/\sqrt6$.

A thread, the part of a dislocation running up through the film, lays down misfit line as it moves. Let $p_u$ be the strain relaxed along $\mathbf u$, so that $e_u=f-p_u$ for mismatch $f$. The elastic energy per area of a film of thickness $h$ is
\begin{equation}
U=\frac h2\left(Ae_u^2+2Be_ue_v+Ae_v^2\right),\qquad -\frac{\partial U}{\partial p_u}=h\sigma_u .
\end{equation}
The edge part of the Burgers vector in the interface is $b/2$, so unit line length per unit area adds $b/2$ to $p_u$. The Burgers vectors are assumed mixed, so that their tilt and shear parts cancel on average. The force on the thread along the line is then
\begin{equation}
F=\frac{bh}2\sigma_u-W,\qquad W=K\ln\frac{4h}{b}.
\label{force}
\end{equation}
The elastic factor $K$ is equal for both arrays, because the quarter turn maps one onto the other without changing the elastic tensor. The factor 4 is a chosen core cutoff, and the logarithm is approximate near a surface. The choice matters in the second digit. In the example below, replacing 4 by 1 or 8 moves the peak strain difference from $0.178\,\%$ to $0.202\,\%$ or $0.166\,\%$, the final relaxation from $0.296\,\%$ to $0.337\,\%$ or $0.276\,\%$, and the critical thickness from 34 nm to 24 or 39 nm.

The inclined glide plane has width $h\sqrt{3/2}$ within the film. Unit advance sweeps this area, so the excess shear stress $\tau$ obeys $\tau bh\sqrt{3/2}=F$, or
\begin{equation}
\tau=\frac{\sigma_u-\sigma_{\rm eq}}{\sqrt6},\qquad \sigma_{\rm eq}=\frac{2W}{bh}.
\end{equation}
Below $\sigma_{\rm eq}$ the force reverses and existing lines tend to shorten.

\section{The response is not the same}

Each misfit line grows at two threads. Take the line $[1\bar10]$ on $(111)$ with $\mathbf b\parallel[10\bar1]$, and threads along the $\langle110\rangle$ directions $[10\bar1]$ (down) and $[0\bar11]$ (up). The first is parallel to $\mathbf b$ and is a screw. The second is a $60^\circ$ dislocation. The side on which its half-plane lies follows from the product of $\mathbf b$ and the line direction:
\begin{equation}
[10\bar1]\times[1\bar10]=[10\bar1]\times[0\bar11]=[\bar1\bar1\bar1].
\end{equation}
The products agree, so this thread has the same core type as the misfit line. This holds for a half-loop that widens towards the surface, the shape assumed here. With threads leaning inwards, $[01\bar1]$ down and $[\bar101]$ up, the $60^\circ$ thread would have the opposite core and the fast direction would be the other one. One thread per loop carries the $\alpha$--$\beta$ difference, and the screw thread is assumed to have the same mobility in both arrays. Symmetry does not force this: no operation of zinc-blende maps one moving screw thread onto the other, and if the screw is split into two $30^\circ$ partials, the leading one has the opposite core species in the two arrays. If the screw were twice as fast as chosen in one array and half as fast in the other, the ratio $r$ of the example below would be 3.9 or 8.8 instead of 6.1.

Let the speed normal to a thread be $M\tau$, with $M=M_0e^{-Q/k_{\rm B}T}$. A thread at $60^\circ$ to the misfit line advances along it at $2/\sqrt3$ times that speed. With $N$ half-loops per area in each array,
\begin{equation}
\frac{dp_u}{dt}=\frac b2N\frac2{\sqrt3}(M_\alpha+M_s)\frac{\sigma_u-\sigma_{\rm eq}}{\sqrt6}\equiv k_u(\sigma_u-\sigma_{\rm eq}),
\end{equation}
and $k_v$ has $M_\beta$ in place of $M_\alpha$. The ratio of rate constants is
\begin{equation}
r=\frac{k_u}{k_v}=\frac{M_\alpha+M_s}{M_\beta+M_s}.
\end{equation}

At fixed thickness, let $g_0=(A+B)f-\sigma_{\rm eq}$ be the starting excess stress. Then $\sigma_u-\sigma_{\rm eq}=g_0-Ap_u-Bp_v$. Dropping the small term $Bp_v$ leaves a linear equation with solution
\begin{equation}
p_u=\frac{g_0}A\left(1-e^{-t/t_u}\right),\qquad t_u=\frac1{Ak_u},
\label{pu}
\end{equation}
and likewise for $v$, with $t_v=rt_u$. The strain difference is
\begin{equation}
D(t)=\frac{g_0}A\left(e^{-t/t_v}-e^{-t/t_u}\right).
\end{equation}
Setting $dD/dt=0$ gives $e^{-t/t_u}/t_u=e^{-t/t_v}/t_v$. Taking logarithms,
\begin{equation}
t_*=t_v\frac{\ln r}{r-1},\qquad
D_*=\frac{g_0}A\left(r^{-1/(r-1)}-r^{-r/(r-1)}\right).
\label{peak}
\end{equation}
For nearly equal cores $D_*\simeq(g_0/A)(r-1)/e$, with $e$ here the base of natural logarithms. For $r\to\infty$ it tends to $g_0/A$: one direction has relaxed and the other has not begun. In this model $D_*$ does not depend on $N$ or $M_0$, which set only the clock.

At late times the term in $B$ must be restored. Both excess stresses vanish when $p_u=p_v=g_0/(A+B)$, so the asymmetry disappears if glide stays free and reversible. With $B>0$, as in the example below, the fast array slightly overshoots this value on the way and must retreat.

\section{How large}

The example has the rough character of an arsenide film on an arsenide substrate: $a=0.565$ nm, $f=0.5\,\%$ compression, $h=100$ nm, annealed at 720 K. The kinetic inputs are chosen round values: $Q_\alpha=1.20$ eV, $Q_\beta=Q_s=1.35$ eV, $M_0=3000$ m/s per GPa and $N=10^7$ cm$^{-2}$. They are not fitted to measurements. Glide speeds reported for bulk GaAs at this temperature are much higher, so the speeds, times and core ratio below are illustrative only.

The starting stress is 0.627 GPa in both directions. With $W=31.8$ eV/nm, $\sigma_{\rm eq}=0.255$ GPa, which leaves $g_0=0.372$ GPa. The initial normal speeds are 1.814 $\mu$m/s for the $\alpha$ thread and 0.162 $\mu$m/s for the $\beta$ and screw threads. The cores differ by a factor 11.2, but the arrays by
\begin{equation}
r=\frac{1.814+0.162}{0.162+0.162}=6.1 .
\end{equation}
The decay times are 66 s along $[110]$ and 406 s along $[1\bar10]$. All times are counted from an instant jump to 720 K with nothing yet relaxed. After 120 s the film has relaxed by $0.252\,\%$ along $[110]$ and $0.077\,\%$ along $[1\bar10]$, which is 50\,\% and 15\,\% of the mismatch.

Equation (\ref{peak}) gives $t_*=406\times1.81/5.11=144$ s and
\begin{equation}
D_*=\frac{0.372}{122.7}\,(0.702-0.115)=0.178\,\% .
\end{equation}
Integration with $B$ kept agrees to the digits shown. After 7200 s both strains are $0.296\,\%$. If threads cannot retreat, a difference of $0.0023\,\%$ remains.

Could unequal core energies produce the same asymmetry at equilibrium? If the line energies differ by $\Delta W$, setting (\ref{force}) to zero for each array and subtracting gives
\begin{equation}
|p_u-p_v|=\frac{2|\Delta W|}{bh(A-B)} .
\end{equation}
Matching $D_*$ would take 26.6 eV/nm, most of the whole line energy. An assumed difference of 0.5 eV/nm gives $0.0033\,\%$, and the effect falls as $1/h$. In this example the asymmetry is kinetic.

\section{What changes the numbers in real films}

Blocking is a serious omission. As a rough measure, suppose that a thread crossing a perpendicular misfit line has only half the film thickness to pass through. It then needs 0.459 GPa. At 120 s the free-glide stresses are 0.315 GPa along $\mathbf u$ and 0.526 GPa along $\mathbf v$, so the fast array is already past this limit. If every thread stopped at 0.459 GPa, relaxation would end near $(0.627-0.459)/122.7=0.14\,\%$. By (\ref{pu}) the fast array gets there in about 40 s, when the slow one has relaxed by $0.03\,\%$. The peak difference falls to about $0.11\,\%$, and the slow array catches up after about 240 s. In this estimate equal blocking therefore lowers the peak asymmetry. The half-thickness channel is a harsh choice. Integrating the isotropic field of a crossing $60^\circ$ line under a free surface over a straight thread gives about 0.26 to 0.42 GPa, depending on the pair of Burgers vectors. Stopping at the upper value gives a peak of about $0.13\,\%$, and stopping at the lower value leaves it at $0.178\,\%$. Unequal blocking could leave a lasting one.

Real films also break the assumption of equal, constant loop numbers. With half as many $\beta$ loops, $D_*$ rises from $0.178\,\%$ to $0.223\,\%$, other inputs fixed. More $\beta$ sources lower it, cancel it at about six times as many loops, and beyond that reverse its sign. The free-glide line length of 126 $\mu$m per loop at 120 s is a further warning that sources and obstacles matter. Doping can change the core mobilities and hence $r$. The quoted times should not be carried over to a particular reactor.

Neighbouring lines screen one another. Cutting off the logarithm at the 79 nm line spacing lowers $W$ only from 31.8 to 30.8 eV/nm, but this understates the effect for ordered arrays. Summing the fields of evenly spaced lines under the free surface lowers the force opposing a new line by 5 to 10 eV/nm at this spacing, and raises the final relaxation from $0.296\,\%$ to between $0.33$ and $0.37\,\%$. Randomly placed lines give no shift on average.

Smaller corrections are the following. A $2^\circ$ miscut towards $[110]$ changes individual resolved shear stresses by at most $2.7\,\%$, with array averages changing by less than $0.3\,\%$. This does not cover the effect of surface steps on nucleation, which may be larger. With the chosen mobilities, growth at 570 K and 0.3 nm/s relaxes $0.004\,\%$ or less. That is cooler than usual for arsenides; a film grown hotter can relax during growth, and the fixed-thickness formulas then need replacing.

\section{What to do about it}

Measure strain in both $\langle110\rangle$ azimuths. After 120 s in the example, one azimuth alone would suggest either 50\,\% or 15\,\% relaxation if the mismatch is known, and 47\,\% or 17\,\% if it is inferred from the same data by assuming equal biaxial strain.

To avoid the asymmetry altogether, keep the film below its critical thickness, where new misfit line costs more energy than it releases. This is 34 nm for the example's mismatch and line energy.

If a relaxed layer is wanted, set the anneal by the slow array. With free glide, three slow decay times (about 1200 s here) leave a difference of about $0.303\,\%\times e^{-3}=0.015\,\%$. This relies on a speed linear in $\tau$. For a speed proportional to $\tau^m$ with the same initial rates, $0.042\,\%$ remains for $m=1.4$ and $0.054\,\%$ for $m=1.7$, and the peak falls to $0.154\,\%$ and $0.140\,\%$. Stopping near $t_*$ and cooling quickly freezes in almost the largest difference: $0.176\,\%$ at 1 K/s in the example, but only $0.10\,\%$ at 0.1 K/s. Heating counts too: warming from 570 K at 1 K/s relaxes $[110]$ by $0.12\,\%$ before the hold begins and brings the peak forward to about 110 s into the hold, and at 0.3 K/s to about 30 s. A hotter anneal shortens both times and, for these activation energies, lowers $r$ from 8.8 at 620 K to 6.1 at 720 K and 4.7 at 820 K. It helps only if the surface and composition survive. If blocking has stopped the threads, longer annealing at the same stress may do little.

To find the cause in a given process, rotate the miscut azimuth from $[110]$ to $[1\bar10]$, with growth conditions, thickness and mismatch fixed. Rotating a miscut from $[100]$ to $[010]$ tests nothing, because a mirror of the crystal relates the two wafers and leaves both $\langle110\rangle$ axes in place. A core-controlled asymmetry stays with the crystal axes, while a miscut-controlled one should follow the miscut, not necessarily with the same size, since no symmetry relates the two miscuts. An asymmetry set by surface structure also stays with the crystal axes, so this outcome alone does not prove core control. Reversing the sign of the mismatch is a second check: the fast direction should turn by $90^\circ$ if the cores control it and keep their order of mobility. The check needs the same glide mechanism in both cases. With partials named by their angle to the misfit line, in tension the $90^\circ$ partial leads, and the stress pulls on it twice as hard as on the leading $30^\circ$ partial in compression (68 against 34 mJ/m$^2$ at the starting stress). This is comparable to the stacking-fault energy, so partials and faults may replace the $60^\circ$ lines. The numerical output below lists the remaining values.

\section*{Computed results}
\begin{verbatim}
lattice constant 0.565 nm; Burgers length 0.3995 nm
edge part in the interface 0.1998 nm
C11, C12, C44: 120, 54, 60 GPa
mismatch 0.50 %; thickness 100 nm
anneal temperature 720 K; hold 120 s
Q alpha, beta, screw: 1.2, 1.35, 1.35 eV
mobility prefactor 3000 m/s per GPa
half-loops per array 1.0e+07 per cm2
line [1-10]: compression ends on V, tension on III
line [110]: compression ends on III, tension on V
film moduli A = 122.7 GPa, B = 2.7 GPa, B/A = 0.022
line-energy factor K, both arrays: 4.61 eV/nm
line energy W at full thickness: 31.8 eV/nm
critical thickness 34.4 nm
starting stress, both directions: 0.627 GPa
equilibrium stress 0.255 GPa; excess 0.372 GPa
starting excess shear stress 152 MPa
starting normal speed, alpha: 1.814 um/s
starting normal speed, beta: 0.162 um/s
starting normal speed, screw: 0.162 um/s
alpha/beta core speed ratio 11.2
array rate ratio r, screw ends included: 6.11
decay times along u, v: 66, 406 s
relaxed strain at hold, along [110]: 0.252 %
relaxed strain at hold, along [1-10]: 0.077 %
relaxed fractions of mismatch: 50 %, 15 %
stress at hold along u, v: 0.315, 0.526 GPa
peak strain difference, full model: 0.178 %
peak strain difference, simple law: 0.178 %
time of peak, full and simple: 144, 144 s
relaxed strains at 7200 s: 0.2964, 0.2964 %
late strain difference without retreat: 0.0023 %
core-energy difference needed for peak: 26.6 eV/nm
assumed core-energy difference 0.5 eV/nm
  its equilibrium strain difference: 0.0033 %
growth at 570 K and 0.3 nm/s: relaxed u, v 0.0038, 0.0003 %
2 deg miscut, alpha shear change: largest 2.71 %, mean -0.24 %
2 deg miscut, beta shear change: largest 2.59 %, mean -0.12 %
alpha line spacing at hold 79 nm
  line energy with that cutoff 30.8 eV/nm
mean alpha line length per loop 126 um
stress to pass in half the film 0.459 GPa
peak difference with half as many beta loops: 0.223 %
array rate ratio at 620 K: 8.78
array rate ratio at 820 K: 4.68
\end{verbatim}
